# Nye tensor and the Nix–Gao indentation size effect

## 1. Premises and conventions

Repeated indices are summed, $\partial_j=\partial/\partial x_j$, and $\epsilon_{ijk}$ is the permutation symbol. Distortions are small, so they add:

$$\partial_j u_i=\beta^e_{ij}+\beta^p_{ij}.$$

Here $u_i$ is the single-valued total displacement, $\beta^e$ the lattice (elastic) distortion and $\beta^p$ the plastic distortion.

The Burgers vector of all lines through a surface $S$ with unit normal $n$ is defined by the circuit $\partial S$, run right-handed about $n$:

$$b_i=\oint_{\partial S}\beta^e_{ij}\,dx_j=-\oint_{\partial S}\beta^p_{ij}\,dx_j .$$

The two forms agree because $\oint \partial_j u_i\,dx_j=0$ for single-valued $u_i$.

## 2. The Nye tensor

Let $\beta^e$ be a smooth field, averaged over many dislocations. Stokes' theorem gives

$$b_i=\int_S\alpha_{ij}n_j\,dS,\qquad \alpha_{ij}=\epsilon_{jkl}\,\partial_k\beta^e_{il}.$$

The first index of $\alpha$ belongs to the Burgers vector, the second to the line direction.

**Divergence.** On the line index,

$$\partial_j\alpha_{ij}=\epsilon_{jkl}\,\partial_j\partial_k\beta^e_{il}=0,$$

since $\epsilon_{jkl}$ is antisymmetric and $\partial_j\partial_k$ symmetric in $j,k$. By the divergence theorem the net Burgers vector through a closed surface vanishes: what enters a volume also leaves it.

## 3. Zero elastic strain: curvature form

Premise for this section and the next: the symmetric part of $\beta^e$ is zero. The lattice then merely rotates, by a small rotation vector $\varphi$. From $du=\varphi\times dx$,

$$\beta^e_{il}=\epsilon_{iml}\,\varphi_m .$$

Define the lattice curvature $\kappa_{mk}=\partial_k\varphi_m$. Then

$$\alpha_{ij}=\epsilon_{jkl}\,\epsilon_{iml}\,\kappa_{mk}
=(\delta_{ij}\delta_{km}-\delta_{jm}\delta_{ki})\,\kappa_{mk},$$

$$\boxed{\alpha_{ij}=\delta_{ij}\,\kappa_{kk}-\kappa_{ji}}$$

Running the circuit in the opposite sense reverses the sign and gives $\alpha_{ij}=\kappa_{ji}-\delta_{ij}\kappa_{kk}$.

**Inversion.** The trace is $\alpha_{kk}=3\kappa_{kk}-\kappa_{kk}=2\kappa_{kk}$. Inserting this and exchanging the indices,

$$\kappa_{ij}=\tfrac12\delta_{ij}\,\alpha_{kk}-\alpha_{ji}.$$

In a strain-free lattice the dislocation tensor and the curvature therefore determine each other.

## 4. Bending

Bend the lattice about $x_3$ to a radius of curvature $R$. Along $x_1$ the lattice turns by $d\varphi_3=dx_1/R$, so

$$\varphi=(0,0,x_1/R),\qquad \kappa_{31}=1/R,$$

and the other components of $\kappa$ vanish. Since $\kappa_{kk}=0$, one component of $\alpha$ remains:

$$\alpha_{13}=-\kappa_{31}=-\frac1R .$$

The indices identify edge dislocations: Burgers vector along $x_1$, line along $x_3$.

**Direct circuit.** Take a rectangle with corners at $0$ and $(L_1,L_2)$ in the $x_1x_2$ plane. The distortion is $\beta^e_{12}=-x_1/R$. The side at $x_1=L_1$ contributes $-L_1L_2/R$ to $b_1$, and the side at $x_1=0$ contributes nothing. Hence $b_1=-L_1L_2/R$, which is $\alpha_{13}$ times the area.

**Density.** Let $N_+$ and $N_-$ be the numbers of lines per area with Burgers vectors $+b$ and $-b$ along $x_1$. Then $b\,|N_+-N_-|=1/R$, and

$$\rho=N_++N_-\;\ge\;|N_+-N_-|=\frac{1}{Rb}.$$

Equality holds when all lines have one sign. This minimum is the geometrically necessary density of the bend:

$$\boxed{\rho=\frac1{Rb}}$$

## 5. Dislocations under a cone

A rigid cone makes the angle $\theta$ with the flat surface. At depth $h$ the contact radius is $a$, with $\tan\theta=h/a$. Premises of the model:

- The contact is the cone itself, without pile-up or sink-in.
- The surface slope inside the contact is wholly plastic.
- Material columns slide along the surface normal $x_3$. In cylindrical coordinates the plastic distortion has the single component $\beta^p_{3r}$, which vanishes below the plastic zone.
- The necessary dislocations are circular loops of one sign, with Burgers vector $b$ along $x_3$.
- They are stored in a hemisphere of radius $a$.

The strain-free premise of Sections 3 and 4 is not needed here, because the circuit can be evaluated with $\beta^p$.

**Loop spacing.** With $x_3$ pointing out of the crystal, the surface displacement is $u_3=-h(1-r/a)$ for $r<a$. Thus at the surface

$$\beta^p_{3r}=\partial_r u_3=\frac ha=\tan\theta .$$

Take a circuit in a half-plane through the axis: along the surface from $r$ to $r+dr$, down below the plastic zone, back, and up. The vertical sides contribute nothing since $\beta^p_{33}=0$. The lower side contributes nothing since $\beta^p=0$ there. The surface side leaves

$$|b_3|=\tan\theta\,dr .$$

If the loops have radial spacing $s$, then $dr/s$ loops cross the circuit and carry $b\,dr/s$. Therefore

$$s=\frac{b}{\tan\theta}=\frac{ba}{h}.$$

**Line length.** Let $N=h/b$ be an integer, so that $Ns=a$. Put the loops at $r_n=(n-\tfrac12)s$, $n=1,\dots,N$. At $r=ns$, there are $N-n$ loops farther out, and the surface lies at depth $b(N-n)=h(1-ns/a)$. The staircase thus meets the cone at these radii. The total length is

$$\lambda=\sum_{n=1}^N2\pi\left(n-\tfrac12\right)s=\pi sN^2=\frac{\pi a^2}{s}=\frac{\pi ah}{b}.$$

The continuous sum $\int_0^a2\pi r\,dr/s$ has the same value.

**Density.** Division by the storage volume $V=\tfrac23\pi a^3$ gives

$$\rho_G=\frac{\lambda}{V}=\frac{3h}{2ba^2},$$

and with $a=h/\tan\theta$

$$\boxed{\rho_G=\frac{3\tan^2\theta}{2bh}}$$

For a fixed cone angle, halving the depth doubles the necessary density.

## 6. From density to hardness

Let $\rho_S$ be the density of the remaining, statistically stored dislocations. Further premises:

1. $\rho_S$ does not depend on $h$, and the densities add: $\rho=\rho_S+\rho_G$.
2. The shear flow stress follows Taylor's law, $\tau=\alpha_T\,\mu b\sqrt{\rho}$, with constant coefficient $\alpha_T$ and shear modulus $\mu$.
3. The uniaxial flow stress follows the von Mises criterion, $\sigma=\sqrt3\,\tau$.
4. The hardness, defined as load over projected contact area, is $H=3\sigma$ (Tabor's relation).

Combining them,

$$H=3\sqrt3\,\alpha_T\,\mu b\sqrt{\rho_S+\rho_G}.$$

As $h\to\infty$, $\rho_G\to0$ and the hardness tends to

$$H_0=3\sqrt3\,\alpha_T\,\mu b\sqrt{\rho_S}.$$

Squaring and dividing,

$$\frac{H^2}{H_0^2}=1+\frac{\rho_G}{\rho_S}=1+\frac{h^*}{h},\qquad
h^*=\frac{3\tan^2\theta}{2b\rho_S}.$$

Now eliminate $\rho_S$ by means of $H_0$:

$$\rho_S=\frac{H_0^2}{27\,\alpha_T^2\mu^2b^2}.$$

The result is

$$\boxed{H^2=H_0^2\left(1+\frac{h^*}{h}\right),\qquad
h^*=\frac{81}{2}\,b\,\alpha_T^2\tan^2\theta\left(\frac{\mu}{H_0}\right)^2}$$

**Consequences.**

- At $h=h^*$ the two densities are equal and $H=\sqrt2\,H_0$.
- $H^2$ plotted against $1/h$ is a straight line with intercept $H_0^2$.
- Its slope is $H_0^2h^*=\tfrac{81}{2}\,b\,\alpha_T^2\mu^2\tan^2\theta$. The slope does not contain $\rho_S$: at fixed $b$, $\alpha_T$, $\mu$ and $\theta$, a change of $\rho_S$ shifts the line in parallel.

## 7. Illustration: a silver single crystal

**Shear modulus.** The model identifies $\mu$ with the stiffness against simple shear $\gamma$ on the plane (111) along $[1\bar10]$. With unit vectors $m=(1,1,1)/\sqrt3$ and $t=(1,-1,0)/\sqrt2$, the strain is $e_{ij}=\tfrac{\gamma}{2}(m_it_j+m_jt_i)$, that is

$$e_{11}=-e_{22}=\frac{\gamma}{\sqrt6},\quad e_{13}=-e_{23}=\frac{\gamma}{2\sqrt6},\quad e_{33}=e_{12}=0.$$

The cubic energy density is

$$w=\tfrac12C_{11}(e_{11}^2+e_{22}^2+e_{33}^2)+C_{12}(e_{11}e_{22}+e_{22}e_{33}+e_{33}e_{11})+2C_{44}(e_{12}^2+e_{13}^2+e_{23}^2).$$

Inserting the strain,

$$w=\frac{\gamma^2}{6}(C_{11}-C_{12}+C_{44}),\qquad
\mu=\frac{d^2w}{d\gamma^2}=\frac{C_{11}-C_{12}+C_{44}}{3}.$$

The compiled room-temperature constants listed by Blaschke are $C_{11}$ = 123.99 GPa, $C_{12}$ = 93.67 GPa and $C_{44}$ = 46.12 GPa. They give $\mu$ = 25.5 GPa.

**Other parameters.** Assumed for the model are $b$ = 0.29 nm, $\alpha_T$ = 0.5 and $H_0$ = 0.5 GPa. The cone is given by $\tan\theta$ = 0.36.

**Characteristic depth.** The formula for $\rho_S$ yields 6.78 × 10¹⁴ m$^{-2}$, and the boxed result yields

$h^*$ = 988 nm.

**Hardness at three given depths.**

| $h$ (nm) | $\rho_G$ (m$^{-2}$) | $H$ (GPa) |
|---|---|---|
| 200 | 3.35 × 10¹⁵ | 1.22 |
| 500 | 1.34 × 10¹⁵ | 0.863 |
| 2000 | 3.35 × 10¹⁴ | 0.611 |

At the first two depths $h<h^*$, and the necessary dislocations outnumber the statistically stored ones in line length per volume. At the third depth $h>h^*$, and the order is reversed. These hardnesses belong to the model with the assumed $b$, $\alpha_T$ and $H_0$.